# The Simmons Hyperbolic Image Potential Is 2.3 Times Too Deep at Midgap: a program that tests the result

```python
"""Image energy of an electron between two ideal-metal plates.

Result under test: with lam = e^2 ln2/(8 pi eps s), the exact image energy at
the midpoint is -2 lam, while the Simmons hyperbola
-1.15 lam s^2/(x(s-x)) gives -4.6 lam, a factor 2.3 too deep.
x: distance from the left plate, s: plate spacing, u = x/s,
eps: permittivity of the dielectric. Lengths in nm, energies in eV.
The consequence for tunnelling through a thin high-k film is also computed.
"""
import cmath
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import digamma

LN2 = np.log(2.0)
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9            # e^2/(4 pi eps0), eV nm
K_UNIT = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9      # sqrt(2 m_e eV)/hbar, 1/nm
HBAR_EVFS = sc.hbar / sc.e * 1e15                         # eV fs


# ---------- image energies ----------
def image_exact(x, s, eps):
    u = x / s
    return COUL / (2 * eps * s) * (np.euler_gamma + 0.5 * (digamma(u) + digamma(1 - u)))


def image_simmons(x, s, eps):
    lam = COUL * LN2 / (2 * eps * s)
    return -1.15 * lam * s**2 / (x * (s - x))


def image_halved(x, s, eps):
    return 0.5 * image_simmons(x, s, eps)


def image_repaired(x, s, eps):
    return -COUL / (4 * eps) * (1 / x + 1 / (s - x) - 4 * (1 - LN2) / s)


def image_none(x, s, eps):
    return 0.0 * x


def reflected_wave(k, x, s, r1, r2):
    """Induced potential at the charge for one in-plane wavenumber k."""
    top = (r1 * np.exp(-2 * k * x) + r2 * np.exp(-2 * k * (s - x))
           + 2 * r1 * r2 * np.exp(-2 * k * s))
    return top / (1 - r1 * r2 * np.exp(-2 * k * s))


def image_layers(x, s, eps, refl1, refl2):
    """Half of charge times induced potential, for general electrodes."""
    def integrand(k):
        return reflected_wave(k, x, s, refl1(k), refl2(k))
    k_max = 40 / (2 * min(x, s - x))
    return COUL / (2 * eps) * quad(integrand, 0, k_max, limit=300, epsabs=1e-11)[0]


def ideal_metal(k):
    return -1.0


# Test: Poisson solution in k space against the digamma form
for u in (0.1, 0.27, 0.5):
    direct = image_layers(u, 1.0, 1.0, ideal_metal, ideal_metal)
    assert abs(direct / image_exact(u, 1.0, 1.0) - 1) < 1e-7

# Test: the sinh form of the Poisson solution at a general point
u = 0.27
sinh_int = quad(lambda k: 1 - 2 * np.sinh(k * u) * np.sinh(k * (1 - u)) / np.sinh(k),
                1e-12, 80, limit=300)[0]
assert abs(-COUL / 2 * sinh_int / image_exact(u, 1.0, 1.0) - 1) < 1e-6

# Test: explicit image series against the digamma form
n = np.arange(1, 200001)
series = 1 / (2 * u) + np.sum(n / (n**2 - u**2) - 1 / n)
assert abs(-COUL / 2 * series / image_exact(u, 1.0, 1.0) - 1) < 1e-8


# Test: mechanical work against the force of all images fixes the factor one half
def image_force(x):
    m = np.arange(1, 3001)
    return COUL * (-1 / (2 * x)**2
                   + np.sum(1 / (2 * m - 2 * x)**2 - 1 / (2 * m + 2 * x)**2))


work = -quad(image_force, 0.5, 0.2)[0]
energy_change = image_exact(0.2, 1.0, 1.0) - image_exact(0.5, 1.0, 1.0)
assert abs(work / energy_change - 1) < 1e-5

# Test: pull on one plate from its real-space surface charge (units e^2/(4 pi eps s^2));
# the energy scales as 1/s, so this number is also minus the midpoint energy times s
nodes, weights = np.polynomial.legendre.leggauss(200)
rho, w_rho = 5 * (nodes + 1), 5 * weights
j = np.arange(4001)
dist = j + 0.5
sign = (-1.0)**j
sign[-1] *= 0.5                                  # averages the last two partial sums
sigma = np.sum(sign * dist / (rho[:, None]**2 + dist**2)**1.5, axis=1)
plate_pull = np.sum(w_rho * rho * sigma**2)
assert abs(plate_pull + image_exact(0.5, 1.0, 1.0) / COUL) < 1e-5

# Test: the claimed ratio, its range and its monotonic rise
u_grid = np.linspace(1e-5, 0.5, 2001)
ratio = image_simmons(u_grid, 1.0, 1.0) / image_exact(u_grid, 1.0, 1.0)
mid_direct = image_layers(0.5, 1.0, 1.0, ideal_metal, ideal_metal)
mid_ratio = image_simmons(0.5, 1.0, 1.0) / mid_direct
assert abs(mid_ratio - 2.3) < 1e-6
assert abs(ratio[0] - 2.3 * LN2) < 1e-4
assert np.all(np.diff(ratio) > 0)

# Test: best single hyperbola, found by scanning its strength, and the repaired form
shape = COUL / 4 / (u_grid * (1 - u_grid)) / -image_exact(u_grid, 1.0, 1.0)
strengths = np.linspace(0.6, 1.1, 2001)
worst = [max(abs(a * shape.min() - 1), abs(a * shape.max() - 1)) for a in strengths]
best_hyperbola_error = min(worst)
assert abs(best_hyperbola_error - (1 - LN2) / (1 + LN2)) < 1e-3
repaired_error = np.max(np.abs(image_repaired(u_grid, 1.0, 1.0)
                               / image_exact(u_grid, 1.0, 1.0) - 1))
assert repaired_error < 0.02

# Test: reflection formula against a direct solution of the boundary conditions
k, x, s, eps, y1, y2 = 0.8, 0.7, 2.0, 4.0, 9.0, 5.0
a_mat = np.array([[eps * k - y1, -eps * k - y1],
                  [(eps * k + y2) * np.exp(k * s), (y2 - eps * k) * np.exp(-k * s)]])
b_vec = np.array([(y1 - eps * k) * np.exp(-k * x), (eps * k - y2) * np.exp(-k * (s - x))])
up, down = np.linalg.solve(a_mat, b_vec)
r1, r2 = (eps * k - y1) / (eps * k + y1), (eps * k - y2) / (eps * k + y2)
assert abs(up * np.exp(k * x) + down * np.exp(-k * x)
           - reflected_wave(k, x, s, r1, r2)) < 1e-12

# ---------- worked example: rough values for a metal/HfO2/metal capacitor ----------
S, EPS, PHI, MASS, BIAS, TEMP = 3.0, 4.0, 2.0, 0.2, 0.9, 300.0
EPS_STATIC, EPS_SI, SCREEN, BREAKDOWN = 20.0, 11.7, 0.05, 5.0
PHONON, PLASMON, BAND_DEPTH = 0.05, 2.5, 5.0
N_X = 2000
X = (np.arange(N_X) + 0.5) * S / N_X


def barrier(image, phi=PHI, eps=EPS):
    return phi - BIAS * X / S + image(X, S, eps)


def wkb_exponent(u_x, energy, mass=MASS):
    above = np.maximum(u_x[None, :] - np.atleast_1d(energy)[:, None], 0.0)
    return 2 * K_UNIT * np.sqrt(mass) * np.sum(np.sqrt(above), axis=1) * S / N_X


def supply(energy, kt):
    return kt * (np.logaddexp(0, -energy / kt) - np.logaddexp(0, -(energy + BIAS) / kt))


def current(image, phi=PHI, eps=EPS, mass=MASS, temp=TEMP):
    """Current density in A/cm2, free-electron supply, WKB transmission.

    The transmission is taken to depend on the energy along x alone. With conserved
    transverse momentum and an isotropic barrier mass, deep electrode bands would
    multiply every current by mass (0.2 in the example) and leave the ratios unchanged.
    """
    kt = sc.k * temp / sc.e
    energy = np.linspace(-4.0, 2.4, 1001)
    trans = np.exp(-wkb_exponent(barrier(image, phi, eps), energy, mass))
    prefactor = sc.e * sc.m_e * sc.e**2 / (2 * np.pi**2 * sc.hbar**3) * 1e-4
    return prefactor * trapezoid(trans * supply(energy, kt), energy)


def wave_transmission(u_x, width, energy, mass, mass_el, bottom_l, bottom_r):
    """Transmission from the Schroedinger equation, piecewise constant potential."""
    h = width / len(u_x)
    k_l = K_UNIT * np.sqrt(mass_el * (energy - bottom_l))
    k_r = K_UNIT * np.sqrt(mass_el * (energy - bottom_r))
    psi, flux = 1.0 + 0j, 1j * k_r / mass_el               # flux = psi'/mass
    for u_slice in u_x[::-1]:
        q = K_UNIT * cmath.sqrt(mass * (energy - u_slice) + 1e-14)
        c, sn = cmath.cos(q * h), cmath.sin(q * h)
        psi, flux = psi * c - flux * mass / q * sn, flux * c + psi * q / mass * sn
    incoming = 0.5 * (psi + flux * mass_el / (1j * k_l))
    return k_r / k_l / abs(incoming)**2


# Test: WKB exponent of the bare trapezoid against its closed form
closed = (4 * K_UNIT * np.sqrt(MASS) * S / (3 * BIAS)) * (PHI**1.5 - (PHI - BIAS)**1.5)
exponent_bare = wkb_exponent(barrier(image_none), 0.0)[0]
assert abs(exponent_bare / closed - 1) < 1e-5

# Test: supply function against the integral of the occupation difference
kt_room = sc.k * TEMP / sc.e
occupied = quad(lambda e: 1 / (np.exp((e - 0.05) / kt_room) + 1)
                - 1 / (np.exp((e - 0.05 + BIAS) / kt_room) + 1), 0, 2, limit=200)[0]
assert abs(occupied / supply(-0.05, kt_room) - 1) < 1e-6

# Test: wave solver against the textbook rectangular barrier
kap = K_UNIT * np.sqrt(1.5)
rect = 1 / (1 + 2.5**2 * np.sinh(kap * 0.5)**2 / (4 * 1.0 * 1.5))
assert abs(wave_transmission(np.full(50, 2.5), 0.5, 1.0, 1.0, 1.0, 0.0, 0.0) / rect - 1) < 1e-8

mid_exact = image_exact(S / 2, S, EPS)
mid_simmons = image_simmons(S / 2, S, EPS)
lam_example = COUL * LN2 / (2 * EPS * S)
top_none = barrier(image_none).max()
top_exact = barrier(image_exact).max()
top_simmons = barrier(image_simmons).max()

j_none, j_exact = current(image_none), current(image_exact)
j_simmons, j_halved = current(image_simmons), current(image_halved)
j_repaired = current(image_repaired)
assert j_simmons > j_exact > j_none
assert abs(j_repaired / j_exact - 1) < 0.03
assert abs(j_halved / j_exact - 1) < 0.2
phi_fit = brentq(lambda p: current(image_simmons, phi=p) - j_exact, PHI, PHI + 0.8, xtol=1e-6)

# Sizes of neglected effects. The wave equation needs the image wells cut off, here at
# the band bottom, and its results depend on that depth. For electrode screening only
# the midpoint shift is computed; the change near the plates is larger and can alter
# the current and a fitted barrier as much as the hyperbola does.
floor = -BAND_DEPTH - BIAS * X / S
t_wave = [wave_transmission(np.maximum(barrier(f), floor), S, 0.0, MASS, 1.0,
                            -BAND_DEPTH, -BAND_DEPTH - BIAS)
          for f in (image_exact, image_simmons)]
exps = [wkb_exponent(barrier(f), 0.0)[0] for f in (image_exact, image_simmons)]
wave_ratio, wkb_ratio = t_wave[1] / t_wave[0], np.exp(exps[0] - exps[1])
assert wave_ratio > 1.5
kappa_mean = exps[0] / (2 * S)
time_tunnel = S * 1e-9 * MASS * sc.m_e / (sc.hbar * kappa_mean * 1e9) * 1e15
ratio_static = current(image_simmons, eps=EPS_STATIC) / current(image_exact, eps=EPS_STATIC)
ratio_light = current(image_simmons, mass=0.1) / current(image_exact, mass=0.1)
hot = current(image_exact, temp=400.0) / j_exact


def real_metal(k):
    kap_m = np.sqrt(k**2 + SCREEN**-2)
    return (EPS * k - kap_m) / (EPS * k + kap_m)


def silicon(k):
    return (EPS - EPS_SI) / (EPS + EPS_SI)


mid_screen = image_layers(S / 2, S, EPS, real_metal, real_metal)
mid_si = image_layers(S / 2, S, EPS, ideal_metal, silicon)
field = BIAS / S * 10                                      # V/nm to MV/cm

print(f"midpoint ratio Simmons/exact (k integral): {mid_ratio:.4f}")
print(f"ratio at the plates: {ratio[0]:.4f}")
for u in (0.1, 0.2, 0.3):
    print(f"ratio at x/s = {u}: {image_simmons(u, 1, 1) / image_exact(u, 1, 1):.3f}")
print(f"plate pull, units e^2/(4 pi eps s^2): {plate_pull:.6f}; ln2 = {LN2:.6f}")
print(f"work/energy change, x/s 0.5 to 0.2: {work / energy_change:.6f}")
print(f"halved hyperbola, ratio at plates, middle: {ratio[0] / 2:.3f}, {ratio[-1] / 2:.3f}")
print(f"best single hyperbola, worst error: {100 * best_hyperbola_error:.1f} %")
print(f"repaired formula, worst error: {100 * repaired_error:.2f} %")
print(f"thickness {S} nm, optical permittivity {EPS}, barrier {PHI} eV")
print(f"mass {MASS} m_e, bias {BIAS} V, temperature {TEMP:.0f} K")
print(f"e^2/(4 pi eps0): {COUL:.5f} eV nm")
print(f"lambda: {lam_example:.5f} eV")
print(f"midpoint image energy, exact: {mid_exact:.4f} eV")
print(f"midpoint image energy, Simmons: {mid_simmons:.4f} eV")
print(f"excess depth at midpoint: {mid_exact - mid_simmons:.4f} eV")
print(f"barrier top, no image: {top_none:.3f} eV")
print(f"barrier top, exact image: {top_exact:.3f} eV")
print(f"barrier top, Simmons: {top_simmons:.3f} eV")
print(f"WKB exponent at Fermi level, no image: {exponent_bare:.3f}")
print(f"WKB exponent, exact image: {exps[0]:.3f}")
print(f"WKB exponent, Simmons: {exps[1]:.3f}")
print(f"current density, no image: {j_none:.3e} A/cm2")
print(f"current density, exact image: {j_exact:.3e} A/cm2")
print(f"current density, Simmons: {j_simmons:.3e} A/cm2")
print(f"current ratio Simmons/exact: {j_simmons / j_exact:.3f}")
print(f"current ratio halved/exact: {j_halved / j_exact:.3f}")
print(f"current ratio repaired/exact: {j_repaired / j_exact:.4f}")
print(f"barrier fitted with Simmons image: {phi_fit:.3f} eV")
print(f"error of fitted barrier: {phi_fit - PHI:.3f} eV")
print(f"Fermi-level transmission ratio, WKB: {wkb_ratio:.3f}")
print(f"same ratio, wave equation (band depth and well cutoff {BAND_DEPTH} eV): {wave_ratio:.3f}")
print(f"wave/WKB transmission, exact image with the same cutoff: {t_wave[0] / np.exp(-exps[0]):.2f}")
print(f"current at 400 K / 300 K: {hot:.3f}")
print(f"current ratio Simmons/exact, mass 0.1 m_e: {ratio_light:.3f}")
print(f"current ratio, static permittivity {EPS_STATIC}: {ratio_static:.3f}")
print(f"midpoint energy, static: {image_exact(S / 2, S, EPS_STATIC):.4f} eV")
print(f"tunnelling time: {time_tunnel:.2f} fs")
print(f"1/omega, phonon {PHONON} eV: {HBAR_EVFS / PHONON:.1f} fs")
print(f"1/omega, plasmon {PLASMON} eV: {HBAR_EVFS / PLASMON:.2f} fs")
print(f"midpoint energy, screening length {SCREEN} nm: {mid_screen:.4f} eV")
print(f"midpoint energy, one silicon electrode ({EPS_SI}): {mid_si:.4f} eV")
print(f"field: {field:.2f} MV/cm; rough breakdown field: {BREAKDOWN} MV/cm")
print(f"field / breakdown field: {field / BREAKDOWN:.2f}")
print("PASS")
```

It prints:

```
midpoint ratio Simmons/exact (k integral): 2.3000
ratio at the plates: 1.5943
ratio at x/s = 0.1: 1.767
ratio at x/s = 0.2: 1.954
ratio at x/s = 0.3: 2.128
plate pull, units e^2/(4 pi eps s^2): 0.693147; ln2 = 0.693147
work/energy change, x/s 0.5 to 0.2: 1.000000
halved hyperbola, ratio at plates, middle: 0.797, 1.150
best single hyperbola, worst error: 18.1 %
repaired formula, worst error: 1.58 %
thickness 3.0 nm, optical permittivity 4.0, barrier 2.0 eV
mass 0.2 m_e, bias 0.9 V, temperature 300 K
e^2/(4 pi eps0): 1.43996 eV nm
lambda: 0.04159 eV
midpoint image energy, exact: -0.0832 eV
midpoint image energy, Simmons: -0.1913 eV
excess depth at midpoint: 0.1081 eV
barrier top, no image: 2.000 eV
barrier top, exact image: 1.669 eV
barrier top, Simmons: 1.523 eV
WKB exponent at Fermi level, no image: 17.054
WKB exponent, exact image: 15.138
WKB exponent, Simmons: 13.914
current density, no image: 2.454e+01 A/cm2
current density, exact image: 1.466e+02 A/cm2
current density, Simmons: 4.582e+02 A/cm2
current ratio Simmons/exact: 3.126
current ratio halved/exact: 0.852
current ratio repaired/exact: 0.9878
barrier fitted with Simmons image: 2.211 eV
error of fitted barrier: 0.211 eV
Fermi-level transmission ratio, WKB: 3.398
same ratio, wave equation (band depth and well cutoff 5.0 eV): 3.427
wave/WKB transmission, exact image with the same cutoff: 4.74
current at 400 K / 300 K: 1.027
current ratio Simmons/exact, mass 0.1 m_e: 2.192
current ratio, static permittivity 20.0: 1.326
midpoint energy, static: -0.0166 eV
tunnelling time: 2.05 fs
1/omega, phonon 0.05 eV: 13.2 fs
1/omega, plasmon 2.5 eV: 0.26 fs
midpoint energy, screening length 0.05 nm: -0.0733 eV
midpoint energy, one silicon electrode (11.7): -0.0704 eV
field: 3.00 MV/cm; rough breakdown field: 5.0 MV/cm
field / breakdown field: 0.60
PASS
```
